How many oxygen sites in doped hafnia touch a dopant?

**Problem**

Dopants are added to hafnia, HfO₂, to help stabilise its ferroelectric phase, and they can change the energy needed to remove a nearby oxygen atom. A first question about such a material is therefore one of counting.

Take the ideal cubic fluorite structure. Five percent of the hafnium atoms are replaced by dopant atoms, at random. What fraction of the oxygen sites has at least one dopant among its four nearest cations? How many sites is this in a small capacitor of 39 × 39 × 20 cubic cells, and how much does the number vary from one such capacitor to the next?

Let x = 0.05 be the probability that a cation site holds a dopant, independently of all other cation sites. An oxygen site with at least one dopant among its four nearest cations will be called exposed, and one with none will be called clean. Sites are counted whether or not an oxygen atom is present.

**A tempting solution**

Each oxygen site has four nearest cations, and each of these is a dopant with probability 5 %. The probability that one of them is a dopant is therefore

4x = 4 × 0.05 = 0.20.

A count from the side of the dopants seems to confirm this. A cubic cell of fluorite contains 4 cations and 8 oxygen sites, and each cation touches 8 oxygen sites. The capacitor has 39 × 39 × 20 = 30,420 cells, hence 121,680 cation sites and 243,360 oxygen sites. Five percent of the cations is 6084 dopants. They touch

6084 × 8 = 48,672

oxygen sites, and 48,672 / 243,360 = 0.20. Two routes agree on 20 %.

**Where the fault lies**

Both routes count contacts between dopants and oxygen sites, not exposed sites. An oxygen site with two dopant neighbours has two contacts, so it enters the sum twice, although it is one site.

In terms of probability, the first route adds the probabilities of four events: "cation 1 is a dopant", "cation 2 is a dopant", and so on. Such a sum equals the probability that at least one event happens only if no two of them can happen together. Here they can. The second route repeats the error, because the 8 sites around one dopant may overlap with the 8 sites around another.

The number 0.20 does have a correct meaning: it is the mean number of dopants next to an oxygen site. A mean number is not a probability. This is plain at x = 1/2, where 4x = 2. An oxygen site can have two dopant neighbours on average, but no site is exposed with probability 2.

**The right solution: geometry**

Let a be the edge of the cubic cell. The cations form a face-centred cubic lattice, and the oxygen sites are its tetrahedral holes. Consider the oxygen site at (1/4, 1/4, 1/4)a. The cation coordinates, in units of a, are multiples of 1/2 whose sum is an integer. The closest cations have every coordinate equal to 0 or 1/2. An integer sum requires an even number of halves, which leaves four positions:

(0, 0, 0), (0, 1/2, 1/2), (1/2, 0, 1/2), (1/2, 1/2, 0).

Each differs from the oxygen position by 1/4 in every coordinate, so its distance is

d₁ = a √(1/16 + 1/16 + 1/16) = (√3/4) a = 0.433 a.

For the next shell one coordinate difference must grow to 3/4, as for the cation at (1, 0, 0):

d₂ = a √(9/16 + 1/16 + 1/16) = (√11/4) a = 0.829 a.

The second distance is nearly twice the first, so "the four nearest cations" is unambiguous. The other oxygen sites have the same surroundings, up to a rotation. A cell has 8 × 4 = 32 contacts, shared among 4 cations, which confirms the 8 oxygen sites per cation used above.

**The right solution: probability**

"At least one dopant" covers many cases. Its opposite, "no dopant", is a single case. One cation is a host atom with probability

q = 1 − x = 0.95.

The four cations are occupied independently, so their probabilities multiply:

P(clean) = q⁴ = 0.95⁴ = 0.81450625.

Every site is either clean or exposed. The exposed fraction is therefore

f = 1 − (1 − x)⁴ = 1 − 0.81450625 = 0.18549375.

About 18.5 % of the oxygen sites are exposed. In the capacitor this is

0.18549375 × 243,360 ≈ 45,142 sites,

which is 3530 fewer than the tempting solution gave.

The full distribution shows where the difference comes from. Let k be the number of dopants next to an oxygen site. There are C(4,k) ways to choose which k of the four cations are dopants, so

P(k) = C(4,k) xᵏ q⁴⁻ᵏ.

For x = 0.05 this gives

P(0) = 81.4506 %
P(1) = 17.1475 %
P(2) = 1.3538 %
P(3) = 0.0475 %
P(4) = 0.0006 %.

The contact count weights each site by k, whereas an exposed site should have weight 1. The excess is the sum of (k − 1)P(k) over k = 2, 3, 4:

1.3538 % + 2 × 0.0475 % + 3 × 0.0006 % ≈ 1.45 %.

This is the difference between 20 % and 18.55 %. Most of it comes from sites with two dopants.

Expanding the fourth power gives the same correction in algebraic form:

(1 − x)⁴ = 1 − 4x + 6x² − 4x³ + x⁴,

f = 4x − 6x² + 4x³ − x⁴.

The first term is the tempting answer. The second removes the double counting for each of the six pairs that can be formed from four cations. When three or four dopants are present, the second term removes too much: three contacts minus three pairs leave 0, and four contacts minus six pairs leave −2, where 1 is wanted. The third term adds 1 for each group of three dopants, which brings these counts to 1 and 2. The fourth term removes the remaining surplus when all four cations are dopants. For small x the ratio of the second term to the first is 3x/2, so 4x is a good approximation only when x is much less than 2/3. At x = 0.05 its error is 1.45 percentage points, or about 8 % of the correct value.

At the other end, f tends to 1 as x tends to 1, as it must. The expression 4x already reaches 1 at x = 1/4, where the correct result is 1 − (3/4)⁴ = 175/256, well below 1.

**From a probability to a fraction of a crystal**

The value f is a probability for one site. The question asks about a fraction of all sites, and these sites are not independent, since neighbouring oxygen sites share cations. Two separate points have to be settled: the mean and the spread.

Let Iᵢ = 1 if oxygen site i is exposed and Iᵢ = 0 if it is clean. With N_O oxygen sites, the exposed fraction of a particular crystal is

F = (1/N_O) Σᵢ Iᵢ.

The mean of a sum is the sum of the means, whether or not the terms are independent. Each Iᵢ has mean f, so the mean of F is f. Shared cations do not alter it.

They do alter the spread. The variance of F is the sum of the covariances of all pairs of sites, divided by N_O². It is easiest to work with the clean sites, because replacing Iᵢ by 1 − Iᵢ leaves every covariance unchanged. If two oxygen sites share s cations, then 8 − s different cations must be host atoms for both to be clean. Hence

Cov = q⁸⁻ˢ − q⁴ q⁴ = q⁸⁻ˢ − q⁸.

Pairs with s = 0 contribute nothing. A site paired with itself has s = 4 and contributes q⁴ − q⁸.

To count the other pairs, note that the oxygen sites form a simple cubic lattice of spacing a/2. Its small cubes are alternately filled by a cation and empty. Two oxygen sites share a cation when both are corners of the same filled cube.

- Sites joined by a cube edge: four cubes meet at the edge and two of them are filled, so s = 2. There are 6 such neighbours.
- Sites joined by a face diagonal: two cubes meet at the face and one is filled, so s = 1. There are 12 such neighbours.
- Sites joined by a body diagonal: they have one cube in common. Of the 8 cubes around a site 4 are filled, which gives 4 neighbours with s = 1.

Thus 6 sites share two cations with a given site, and 16 share one. For a periodic crystal with at least two cells along each edge, so that these 22 neighbours are all different sites,

N_O Var(F) = (q⁴ − q⁸) + 6(q⁶ − q⁸) + 16(q⁷ − q⁸).

For q = 0.95 the right-hand side is 1.140. The standard deviation for the capacitor, with its side faces and its top and bottom treated as periodic, is

σ = √(1.140 / 243,360) = 0.0022,

or 0.22 percentage points. In numbers of sites this is 0.00216 × 243,360, or about 530. Under independent doping, capacitors of this size would show 18.5 % with a typical scatter of 0.2 points. Since σ falls as 1/√N_O, a larger capacitor has a smaller scatter.

**A second case: a fixed number of dopants**

In the calculation so far the total number of dopants also fluctuates. Suppose instead that exactly D dopants are placed at random on N cation sites. The four neighbours of an oxygen site are then no longer independent: once one is known to be a host atom, fewer host atoms remain for the others.

Choose the four neighbours one after another. The first is a host atom with probability (N − D)/N, the second with probability (N − D − 1)/(N − 1), and so on. Therefore

f_D = 1 − [(N − D)(N − D − 1)(N − D − 2)(N − D − 3)] / [N(N − 1)(N − 2)(N − 3)].

When N is large at fixed D/N = x, every factor tends to 1 − x and the earlier formula returns. For N = 121,680 and D = 6084 the result is 18.5496 %, against 18.5494 % for independent doping. The difference has no practical weight.

It matters in a very small crystal. With 32 cations and 2 dopants, the fixed-number formula gives 23.8 %, while 1 − (1 − 2/32)⁴ gives 22.8 %. The fixed-number value is higher because finding one host atom makes a dopant more likely on each remaining site. The fixed-number formula is therefore the right one for the average over many small simulation cells in which a set number of dopants is placed at random. A single cell has its own value, which must be counted: here 14 or 16 of the 64 oxygen sites are exposed, depending on whether the two dopants are nearest neighbours, which is 21.9 % or 25 %.

Fixing the number has a much larger effect on the scatter. Under independent doping the composition D/N has variance xq/N. At a given composition the mean exposed fraction is, for large N, 1 − (1 − D/N)⁴, whose slope at D/N = x is 4q³. To leading order in 1/N, fluctuations of composition thus contribute

(4q³)² × xq/N = 16 x q⁷/N = 32 x q⁷/N_O

to Var(F), where the last step uses N_O = 2N. What remains at fixed composition is

N_O Var(F) ≈ 1.13978 − 32 x q⁷ = 0.02244.

The standard deviation for the capacitor drops from 0.22 to 0.03 percentage points, or from about 530 to about 74 sites. Nearly all the scatter under independent doping came from capacitors having slightly different numbers of dopants. Little came from the different ways of arranging a given number.

**What the word "random" contributes**

The composition alone does not determine the exposed fraction. Consider any arrangement of dopants in a periodic crystal, with kᵢ dopants next to oxygen site i. Counting contacts from both sides gives

Σᵢ kᵢ = 8D = 8xN = 4x N_O.

The clean sites contribute nothing to this sum. Each exposed site contributes at least 1 and at most 4, so

F N_O ≤ 4x N_O ≤ 4F N_O.

Dividing the left inequality by N_O, and the right one by 4N_O, gives

x ≤ F ≤ 4x.

At 5 % doping the exposed fraction must lie between 5 % and 20 %, whatever the arrangement.

The upper limit can be reached. The face-centred cubic lattice consists of four simple cubic sublattices, and the four cations around an oxygen site belong one to each. If all dopants sit on one sublattice, no oxygen site can have more than one dopant neighbour, and F = 4x = 20 %. The tempting answer is thus the right answer for dopants that avoid sharing oxygen sites, which is not what random substitution does.

The lower limit is approached when the dopants gather in a thick slab. Take a periodic stack of 200 cation planes perpendicular to a cube axis, 10 of them consecutive and made entirely of dopant atoms. There is one oxygen plane between each pair of neighbouring cation planes. The slab touches 11 of the 200 oxygen planes, so F = 11/200 = 5.5 %. A thicker slab in a proportionally taller stack has relatively less surface and comes closer to 5 %.

A milder departure from randomness arises if dopants attract or repel each other. As an illustration, give each pair of dopants on nearest cation sites an energy of −0.02 eV (attraction) or +0.02 eV (repulsion), and let the arrangement reach equilibrium at 873 K, where the thermal energy is 0.075 eV. These energies are chosen, not measured. A Metropolis Monte Carlo calculation, which moves single dopants to random host sites, was made for a periodic crystal of 4000 cations with 200 dopants. It gives

attraction: F = 18.2 %
no interaction: F = 18.6 %
repulsion: F = 18.8 %.

The direction follows from the geometry. Two dopants on nearest cation sites share two oxygen sites, so they expose 14 sites instead of 16. Attraction makes such pairs more frequent and lowers F; repulsion does the opposite. For these energies the shifts are below half a percentage point.

**The capacitor and real hafnia**

With a rough lattice parameter of 0.51 nm, the model capacitor is 19.9 nm wide and 10.2 nm thick. A thickness near 10 nm is typical of ferroelectric hafnia films. The width is that of a very small device; many test capacitors are far wider, and their statistical scatter is correspondingly smaller. A dopant content of a few percent is usual for dopants such as silicon or lanthanum, but not for zirconium, which is often used at about half of the cation sites. At x = 1/2 the formula gives f = 15/16, so almost every oxygen site is exposed.

The assumption that a working ferroelectric film most clearly breaks is the cubic structure. In the polar orthorhombic phase half of the oxygen sites are bonded to three cations and half to four. If only bonded cations are counted, the exposed fraction is

[(1 − q³) + (1 − q⁴)]/2 = 16.4 %,

about 2.1 percentage points below the fluorite value. This answers a slightly different question. If four particular cations are still assigned to every oxygen site, the result remains 18.5 %, because the probability depends on the number of cations and not on their distances.

Composition matters about as much. With everything else held fixed, x = 4.5 % gives f = 16.8 % and x = 5.5 % gives f = 20.3 %. An error of half a percentage point in the dopant content therefore moves the answer by about 1.7 points, more than the 1.45 points by which the tempting solution is wrong. This does not excuse the wrong formula, whose error always has the same sign, but it shows that the third digit of 18.5 % has meaning only if the composition is known well.

Dopants of charge 3+ also bring oxygen vacancies. Suppose that vacancies alone compensate their charge, and let v be the fraction of oxygen sites that are empty. Per cation, the positive charge is 4(1 − x) + 3x = 4 − x. There are two oxygen sites per cation, each filled one carrying charge 2−, so neutrality requires

4 − x = 4(1 − v), and hence v = x/4 = 1.25 %.

The fraction of exposed sites is unchanged, since empty sites were included in the count. The fraction among the remaining oxygen ions depends on where the vacancies are. If all of them lie on exposed sites, it is

(f − v)/(1 − v) = 17.5 %.

If all of them lie on clean sites, it is

f/(1 − v) = 18.8 %.

Vacancies placed without regard to the dopants leave it at 18.5 %.

Finally, a film has faces. Cut the ideal crystal so that one face ends in a cation plane and the other in an oxygen plane, which keeps the ratio of two oxygen sites per cation. Of the 40 oxygen planes in the capacitor, the outermost one then has only two cation neighbours per site. Its exposed fraction is 1 − q² = 9.75 %, and the average over the film becomes

(39/40) × 18.55 % + (1/40) × 9.75 % = 18.3 %.

This estimate ignores any rearrangement of the surface and any cations supplied by an electrode.

Film growth can break the assumption of randomness more strongly. In atomic layer deposition the dopant is often supplied in separate cycles, which can leave it concentrated in layers. The formula for f then does not apply with the average x. Apart from corrections at the faces, the limits of 5 % and 20 % still hold, but the value between them depends on the actual dopant profile.

The result is a count of sites, not of vacancies. Take the cubic model with randomly placed, immobile dopants, and suppose that removing an oxygen atom costs one energy at every clean site and another at every exposed site, and that vacancies do not influence each other. In thermal equilibrium, more than 18.5 % of the vacancies will then be found on exposed sites if removal is easier there, and fewer if it is harder. This rule does not carry over directly to the polar phase when only bonded cations are counted. There the sites with three bonded cations are exposed less often than those with four, and the two kinds can also differ in energy. Finding that share requires the energies of the different sites as well as their number.
